# Half-Ionization Temperature of Aluminium Acceptors in 4H-SiC and Its Doping Dependence

## Question

Aluminium on a silicon site in 4H-SiC is an acceptor that binds a hole by roughly 0.2 eV, many times the thermal energy at room temperature. At what temperature are half of the acceptors ionized when their density is moderate, say $10^{17}\ \mathrm{cm^{-3}}$, and how does that temperature move as the density changes from $10^{16}$ to $10^{18}\ \mathrm{cm^{-3}}$?

## Answer

### What competes with the binding energy

A bound hole gains energy $E$, but a free hole has many more states available. The temperature therefore follows from a balance between energy and entropy, and the density enters through the volume available to each hole. Setting $kT=E$ would miss this second part.

Let $N$ be the acceptor density, $f$ the ionized fraction and $p$ the density of free holes. The Fermi energy $E_F$ is measured upward from the valence-band edge. I use eV, K and $\mathrm{cm^{-3}}$, which suit a thermal problem better than Rydberg units.

The model has these ingredients:

- All acceptors share one binding energy, although the lattice has inequivalent sites.
- The two upper valence bands are treated as degenerate; the effect of a small splitting is estimated below. Each is parabolic, with density-of-states mass $m$ and two spin states.
- The neutral acceptor has the same multiplicity as these bands, namely four.
- The third valence band, excited acceptor states and hopping between acceptors are left out. So are thermally created electron–hole pairs, which the gap of roughly 3 eV makes negligible here.

### The ionization balance

Creating a hole means moving an electron to the Fermi level. If the hole is bound, this costs $E_F-E$. Relative to the ionized acceptor, which has weight 1, the four neutral states have total weight $4e^{(E-E_F)/kT}$. Hence

$$
f=\frac{1}{1+4e^{(E-E_F)/kT}},\qquad
\frac{f}{1-f}=\frac14\,e^{(E_F-E)/kT}.
$$

A free hole of wavevector $k_h$ costs $E_F+\hbar^2k_h^2/2m$. As long as holes are dilute, its occupation is a Boltzmann factor. Two bands with two spin states each give

$$
p=4e^{-E_F/kT}\int\frac{d^3k_h}{(2\pi)^3}\,
e^{-\hbar^2k_h^2/2mkT}
=\frac{4}{\Lambda^3}\,e^{-E_F/kT},
$$

because the Gaussian integral equals $(2\pi mkT/\hbar^2)^{3/2}/(2\pi)^3=\Lambda^{-3}$, with

$$
\Lambda=\left(\frac{2\pi\hbar^2}{mkT}\right)^{1/2}.
$$

Multiplying the two results removes $E_F$, and the two factors of four cancel:

$$
\frac{pf}{1-f}=K(T),\qquad K(T)=\Lambda^{-3}e^{-E/kT}.
$$

Without donors, neutrality requires $p=fN$, so

$$
\frac{f^2}{1-f}=\frac{K(T)}{N}.
$$

At $f=1/2$ the left side is $1/2$. The half-ionization temperature $T_{1/2}$ therefore satisfies

$$
N\Lambda^3e^{E/kT_{1/2}}=2 .
$$

For fixed $E$ there is one solution, since $K$ rises with $T$ and $f^2/(1-f)$ rises with $f$.

The cancellation of the multiplicities needs the acceptor states to be split like the bands. When both are split by 10 meV, the numerical balance leaves $T_{1/2}$ at 392 K for the central case below. When the bands alone are split, it becomes 399 K, because fewer free-hole states are thermally accessible. For this splitting, the detail matters at the level of 2%.

### Solving for the temperature

Take $E=E_0$, the binding energy of an isolated acceptor, and define $x=E_0/kT_{1/2}$. Let $n_E$ be the value of $\Lambda^{-3}$ at $kT=E_0$. Since $\Lambda^{-3}\propto T^{3/2}$, we have $\Lambda^{-3}=n_Ex^{-3/2}$, and the condition becomes

$$
x^{3/2}e^x=R,\qquad R=\frac{2n_E}{N}.
$$

Raise both sides to the power $2/3$ and multiply by $2/3$:

$$
\frac{2x}{3}\,e^{2x/3}=\frac23R^{2/3}.
$$

The Lambert function $W$ is defined by $We^W=z$, so

$$
x=\frac32\,W\!\left(\frac23R^{2/3}\right),\qquad
kT_{1/2}=\frac{E_0}{x}.
$$

For numbers I take round inputs of the size appropriate to aluminium in 4H-SiC: $E_0=0.20$ eV, $m$ equal to one electron mass per band, and relative permittivity 10, which is needed later. Then $n_E=2.70\times10^{20}\ \mathrm{cm^{-3}}$. At $N=10^{17}\ \mathrm{cm^{-3}}$,

$$
R=\frac{2(2.70\times10^{20})}{10^{17}}=5400,\qquad x=5.93 .
$$

As a check, $x+\tfrac32\ln x=5.93+2.67=8.60$, while $\ln R=8.59$; the difference is rounding. The thermal energy is $0.20/5.93=0.034$ eV, or $T_{1/2}=392$ K. Half ionization thus occurs when $kT$ is about one sixth of the binding energy.

The Boltzmann approximation is safe here. At half ionization $e^{-E_F/kT}=e^{-x}/4$, which is about $7\times10^{-4}$. A calculation with Fermi–Dirac statistics and numerical charge neutrality was tested against the formula at five densities from $10^{16}$ to $10^{18}\ \mathrm{cm^{-3}}$; the temperatures agree within 0.1%.

### How the temperature scales at fixed binding energy

Take the logarithm of $x^{3/2}e^x=R$ and differentiate:

$$
\left(x+\frac32\right)d\ln x=d\ln R .
$$

At fixed $E_0$, $d\ln R=-d\ln N$ and $d\ln T_{1/2}=-d\ln x$. Therefore

$$
\frac{d\ln T_{1/2}}{d\ln N}=\frac{1}{x+3/2}.
$$

At the central density this is $1/7.43=0.135$. A tenfold increase in density would raise the temperature by a factor $10^{0.135}=1.36$ if the slope stayed constant. It does not: $x$ falls as $N$ rises, so the slope grows. A power law is a local description, while $1/T_{1/2}=kx/E_0$ with $x=\ln R-\tfrac32\ln x$ shows the nearly logarithmic dependence.

In the dilute limit $x$ becomes large and the slope tends to zero as $1/x$. The temperature itself also tends to zero, but only logarithmically in $N$. At the dense end the formula would approach $T_{1/2}\propto N^{2/3}$ as $x\to0$, but that limit lies outside the model: holes are then no longer dilute, and the acceptors no longer separate.

For the dependence on binding energy, $R\propto E_0^{3/2}$ at fixed $N$, so $d\ln x=\tfrac32\,d\ln E_0/(x+\tfrac32)$. With $T_{1/2}\propto E_0/x$,

$$
\frac{d\ln T_{1/2}}{d\ln E_0}
=1-\frac{3/2}{x+3/2}=\frac{x}{x+3/2},
$$

which is 0.80 here. A 1% error in the binding energy gives a 0.8% error in temperature, whereas a 1% error in density gives about 0.13%.

### How gradual the ionization is

The half-ionization point is not a threshold. Differentiating $2\ln f-\ln(1-f)=\ln K-\ln N$ at fixed $N$ gives

$$
\left(\frac2f+\frac1{1-f}\right)df
=\left(\frac32+\frac{E_0}{kT}\right)d\ln T .
$$

At $f=1/2$ the bracket on the left is 6, so $df/d\ln T=(x+3/2)/6=1.24$. Near the midpoint, a 10% rise in temperature ionizes roughly another 12% of all acceptors.

At 300 K, $\Lambda^{-3}=1.255\times10^{19}\ \mathrm{cm^{-3}}$ and $E_0/kT=7.74$, so $K=5.5\times10^{15}\ \mathrm{cm^{-3}}$. With $q=K/N=0.055$, the equation $f^2+qf-q=0$ has the positive root

$$
f=\frac{-q+\sqrt{q^2+4q}}{2}=0.21 .
$$

With the binding energy fixed at $E_0$, about one fifth of the acceptors are ionized at room temperature; the screening discussed below raises this fraction. At that temperature, half ionization would require $N=2K\approx1.1\times10^{16}\ \mathrm{cm^{-3}}$.

### Why the binding energy also depends on density

Free holes, together with changes in the occupancy of the other acceptors, screen the attraction between a hole and its acceptor. This lowers the ionization energy and weakens the rise of $T_{1/2}$ with density.

Consider a weak, slowly varying potential $\phi$, and let $u=e\phi/kT$. It raises the energy of a free or bound hole by $ukT$. At half ionization the undisturbed hole density is $N/2$, and neutral and ionized acceptors have equal weights. The potential changes these quantities to

$$
p=\frac N2e^{-u}\simeq\frac N2(1-u),\qquad
f=\frac1{1+e^{-u}}\simeq\frac12+\frac u4 .
$$

The charge density is then

$$
e(p-Nf)\simeq e\left(-\frac{Nu}{2}-\frac{Nu}{4}\right)
=-\frac{3e^2N}{4kT}\,\phi .
$$

With $\varepsilon$ the permittivity of the crystal, Poisson's equation away from the source gives $\nabla^2\phi=\kappa^2\phi$, where

$$
\kappa^2=\frac{3e^2N}{4\varepsilon kT}.
$$

Two thirds of this response comes from free holes and one third from changes in acceptor occupancy. A finite-difference test of the numerical charge density confirms the total coefficient within 0.3%.

Define $C=e^2/4\pi\varepsilon$. Screening replaces the attraction $-C/r$ by $-Ce^{-\kappa r}/r$. For a bound hole much smaller than $1/\kappa$, the potential energy rises by

$$
\frac{C(1-e^{-\kappa r})}{r}
=C\kappa-\frac{C\kappa^2r}{2}+\cdots .
$$

The leading term is independent of $r$. To first order it raises the bound level by

$$
\Delta=C\kappa,
$$

while the energy of a distant free hole stays at the band edge. The ionization energy becomes $E=E_0-\Delta$.

The same size follows from looking at the ionized state. The screening cloud produces a potential of magnitude $e\kappa/4\pi\varepsilon$ at a charge $e$, of opposite sign to that charge. In linear response the charging energy is half the product of charge and potential, or $-C\kappa/2$. The separated ion and hole each gain this amount, while the compact neutral acceptor has no such term at leading order. The sum is again $\Delta$.

Both arguments leave out one term of the same order. The acceptors sit at fixed random sites with mean charge $-ef$, so the screened potential energy of a hole varies from place to place with variance $\sigma^2=Nf^2\int (Ce^{-\kappa r}/r)^2d^3r=2\pi Nf^2C^2/\kappa$. Averaging $e^{-u}$ over these variations raises $p$ as if the ionization energy were lower by $\sigma^2/2kT$, which at $f=1/2$ equals $C\kappa/12$; the average of $f$ is unchanged at this order, because $f-1/2$ is odd in $u$. The full leading shift is thus $13\Delta/12$. The estimates below keep $\Delta$ alone; the extra term would lower them by about 1 K at $10^{17}\ \mathrm{cm^{-3}}$ and 5 K at $10^{18}\ \mathrm{cm^{-3}}$.

Aluminium binds more strongly than a purely Coulombic acceptor would with these parameters, so the short-range core matters for $E_0$. It matters little for $\Delta$, which comes from the long-range tail. In a one-band radial calculation, with a core well adjusted to give 0.20 eV, the mean radius is 0.58 nm. At the screening length found below, 15.5 nm, the next term predicts a shift of

$$
1-\frac{\kappa\langle r\rangle}{2}
=1-\frac{0.577}{2(15.47)}=0.981
$$

times $\Delta$. The computed ratio is 0.982.

### The screened estimate

The condition to solve is now

$$
\ln\frac{2\Lambda^{-3}}{N}=\frac{E_0-\Delta(N,T)}{kT}.
$$

At $N=10^{17}\ \mathrm{cm^{-3}}$ the solution with $\Delta\ll E_0$, where the screening estimate applies, is $T_{1/2}=377$ K, or 104 °C. To verify it, scale the density of states from 300 K:

$$
\Lambda^{-3}=1.255\times10^{19}
\left(\frac{377.1}{300}\right)^{3/2}
=1.77\times10^{19}\ \mathrm{cm^{-3}} .
$$

The left side is $\ln354=5.87$. On the right, $\Delta=9.3$ meV and $kT=32.5$ meV, giving $(200-9.3)/32.5=5.87$.

Screening lowers the temperature by 15 K, or 3.7% of the unscreened value. The sensitivity found earlier explains the size: $\Delta/E_0$ is 4.66%, and $0.798\times4.66\%=3.7\%$.

Across the density range the estimates are:

| $N$ (cm⁻³) | Fixed $E_0$ (K) | Screened (K) | $\Delta$ (meV) |
|---|---:|---:|---:|
| $10^{16}$ | 297 | 293 | 3 |
| $3\times10^{16}$ | 336 | 329 | 5 |
| $10^{17}$ | 392 | 377 | 9 |
| $3\times10^{17}$ | 458 | 432 | 15 |
| $10^{18}$ | 559 | 506 | 25 |

To obtain the screened slope, write $x=(E_0-\Delta)/kT$ and $y=\Delta/kT$ from here on. Since $\Delta\propto N^{1/2}T^{-1/2}$,

$$
dy=y\left(\frac12d\ln N-\frac32d\ln T\right).
$$

Differentiating the balance condition, with $E_0/kT=x+y$, gives

$$
d\ln N-\frac32d\ln T-(x+y)d\ln T-dy=0 .
$$

Insert $dy$ and collect terms:

$$
\frac{d\ln T_{1/2}}{d\ln N}
=\frac{1-y/2}{x+3/2-y/2}.
$$

For $x=5.868$ and $y=0.286$, this is $0.857/7.225=0.119$. Screening therefore reduces the local slope from 0.135 to 0.119 but does not reverse it. From $10^{16}$ to $10^{18}\ \mathrm{cm^{-3}}$ the screened temperature rises by a factor 1.73, compared with 1.88 at fixed binding energy.

### What donors change

Suppose donors of density $cN$, with $c<1/2$, have given their electrons to acceptors. Neutrality becomes $p+cN=fN$. At half ionization $p=N(1/2-c)$, while the balance still requires $p=K$. Thus

$$
N(1-2c)\Lambda^3e^{E/kT_{1/2}}=2 .
$$

At fixed binding energy, compensation acts like a reduction of $N$ to $N(1-2c)$. For $c=0.10$ the unscreened temperature falls from 392 to 380 K. The screening formula above would need its own adjustment, because the hole density at half ionization has changed.

If $1/2\le c<1$, then $f=c+p/N>1/2$ at every temperature above zero, because $p>0$. No half-ionization temperature then exists: donors, rather than heat, have ionized half of the acceptors.

### How far to trust the number

Mean-field screening is marginal. At the central density the screening length is 15 nm and the acceptor spacing $N^{-1/3}$ is 22 nm. A sphere with the screening length as radius contains about 1.5 acceptors, too few for a smooth cloud to be an accurate picture. The shift $\Delta$ is thus an estimate of size. Keeping just the free-hole response gives 380 K instead of 377 K, so this particular choice has little effect at the central density; at $10^{18}\ \mathrm{cm^{-3}}$ it changes the temperature by about 10 K. At $10^{18}\ \mathrm{cm^{-3}}$, $\Delta/kT$ reaches 0.58, and the linear treatment is weaker still.

At the central density, plausible changes of the binding energy or of the free-state prefactor can matter as much as the whole screening shift of 15 K. Changing $E_0$ by 10 meV either way gives 361 or 393 K. Doubling the free-state prefactor $\Lambda^{-3}$ gives 344 K. Halving it, which corresponds to a total density-of-states mass of one electron mass with the acceptor multiplicity still four, gives 417 K, and 581 K instead of 506 K at $10^{18}\ \mathrm{cm^{-3}}$. The omitted third valence band would add free-hole states and lower $T_{1/2}$; omitted excited acceptor states would add neutral states and raise it. These variations show sensitivity and are not strict error bounds.

For uncompensated material at $10^{17}\ \mathrm{cm^{-3}}$, a reasonable estimate is therefore 380 K, uncertain by a few tens of kelvin. Over the range considered, it moves from about 290 K at $10^{16}\ \mathrm{cm^{-3}}$ to about 500 K at $10^{18}\ \mathrm{cm^{-3}}$, with the upper end the less secure. The numerical output gives the values behind these estimates.

## Table of computed values

```
Input dilute binding energy E0 = 0.20 eV
Input mass per valence band = 1.0 electron masses
Input relative permittivity = 10.0
Central acceptor density = 1.0e+17 cm^-3
Lambda^-3 at 300 K = 1.255e+19 cm^-3
n_E, Lambda^-3 at kT=E0 = 2.700e+20 cm^-3
R = 2 n_E/N = 5399.8
Unscreened x = E0/kT = 5.925
Unscreened half-ionization T = 391.7 K
Numerical Fermi-Dirac half T = 391.7 K
Unscreened slope dlnT/dlnN = 0.1347
Unscreened slope dlnT/dlnE = 0.7980
Unscreened ionized fraction at 300 K = 0.208
Donor-to-acceptor ratio in compensation case = 0.10
Unscreened half T with compensation = 380.2 K
Band splitting in multiplicity test = 10.0 meV
Half T, bands and acceptor split = 391.7 K
Half T, only bands split = 398.9 K
Screened half-ionization T = 377.1 K
Screened half-ionization T = 103.9 deg C
kT at screened half T = 32.50 meV
Screening length = 15.47 nm
Acceptor spacing N^(-1/3) = 21.54 nm
Screening shift Delta = 9.31 meV
Screened binding energy = 190.69 meV
Screened x = 5.868; y = Delta/kT = 0.286
Screened slope dlnT/dlnN = 0.1186
Radial calculation: shift/Delta = 0.9817
Radial calculation: mean radius = 0.577 nm
Screened half T, hole response only = 379.8 K
Screened half T, E0 lower by 10 meV = 361.0 K
Screened half T, E0 higher by 10 meV = 393.1 K
Screened half T, prefactor doubled = 343.8 K
N (cm^-3) | bare T (K) | screened T (K) | Delta (meV) | Delta/kT
1e+16 | 297.1 | 292.9 | 3.34 | 0.132
3e+16 | 336.3 | 328.8 | 5.46 | 0.193
1e+17 | 391.7 | 377.1 | 9.31 | 0.286
3e+17 | 458.4 | 431.6 | 15.07 | 0.405
1e+18 | 558.6 | 505.7 | 25.41 | 0.583
```
